Normal Piezoelectric Polarization of Tilted Wurtzite Layers and the Role of e15

**1. What goes wrong with a simple projection**

A strained Al0.25Ga0.75N barrier on c-plane GaN has a piezoelectric polarization of about −0.90 μC/cm² along its growth normal, with the rough constants used below. On a (11-22) surface, the c axis makes an angle of 58.4° with the normal. Multiplying by the cosine of that angle gives −0.47 μC/cm². The full calculation gives +0.48 μC/cm²: the projection has the wrong sign, and its nearly right size is an accident of this example.

The projection fails for two reasons. Tilting the surface changes the strain, and the new strain contains a shear that polarizes the crystal perpendicular to c through the constant e15. This polarization has a component along the tilted normal. In the example it supplies about four fifths of the result.

**2. Axes and assumptions**

The crystal axes are x, y, z, with z along +c. The growth normal n points from substrate to surface and lies in the xz plane at angle θ from z. With s = sin θ and c = cos θ, the layer axes are

x' = (c, 0, −s), y' = (0, 1, 0), z' = n = (s, 0, c).

The roman letter c in formulas is this cosine; the lattice parameters are written a_f, c_f for the free layer and a_s, c_s for the substrate.

The layer is thin and coherent, the substrate is thick and unstrained, and both have the same crystal orientation. The top surface is free of force. Strain is treated to first order, and the electric field's effect on strain is omitted until section 8. The misfits are

εa = a_s/a_f − 1, εc = c_s/c_f − 1,

so a positive misfit means that the substrate stretches the layer.

The piezoelectric constants are the proper ones: they give the charge that strain drives through a material face, per unit undeformed area. P_n denotes this strain-induced part alone. Spontaneous polarization is added later.

**3. What symmetry leaves**

Wurtzite has a sixfold axis along z and mirror planes containing it. Under a rotation by φ about z, suitable combinations of the components of a third-rank tensor acquire factors exp(imφ) with |m| ≤ 3. Invariance under φ = 60° requires m to be a multiple of 6, so m = 0 alone survives. The response is therefore isotropic about c, and the azimuth of the tilt does not matter. The same holds for the fourth-rank stiffness, where |m| ≤ 4.

The surviving couplings join Pz to εzz and to εxx + εyy, and join the vector (Px, Py) to (εxz, εyz). A crossed coupling of Px to εyz is forbidden by the mirror y → −y, which reverses εyz but not Px. Hence

Px = 2 e15 εxz, Py = 2 e15 εyz,
Pz = e31(εxx + εyy) + e33 εzz.

Define the crystal-frame shear γ = 2εxz. Since P_n = s Px + c Pz,

P_n = s e15 γ + c[e31(εxx + εyy) + e33 εzz]. (1)

**4. The rotated coefficients**

Write ε₁, ε₂, ε₃ for the normal strains along x', y', z', and γ' = 2εx'z' for the layer-frame shear. From the axes above, the crystal unit vectors are

x = c x' + s z', z = −s x' + c z'.

Placing these on both sides of the strain tensor gives

εxx = c²ε₁ + s²ε₃ + sc γ',
εyy = ε₂,
εzz = s²ε₁ + c²ε₃ − sc γ',
γ = 2sc(ε₃ − ε₁) + (c² − s²)γ'.

Insert these in (1) and collect each layer strain:

P_n = e31'ε₁ + e32'ε₂ + e33'ε₃ + e35'γ', (2)

e31' = c³e31 + cs²e33 − 2s²c e15,
e32' = c e31,
e33' = cs²e31 + c³e33 + 2s²c e15,
e35' = sc²(e31 − e33) + s cos 2θ e15.

The word "shear" needs a frame. In the crystal frame, e15 couples to shear and to nothing else. In the layer frame it also multiplies the normal strains, through 2s²c e15(ε₃ − ε₁), while the layer shear γ' also acts through e31 and e33. Setting γ' to zero therefore does not remove e15 from a semipolar layer.

**5. Strain of the coherent layer**

First strain the free layer by diag(εa, εa, εc). Its lattice then coincides with that of the substrate in all three directions. The layer may relax further, provided that vectors lying in the interface do not change. A linear map that sends every in-plane vector to zero has the form b nᵀ, with b a constant vector. The strain is therefore

ε = diag(εa, εa, εc) + ½(b nᵀ + n bᵀ).

Here b_y = 0, because the mirror y → −y leaves no force that could drive it. With n = (s, 0, c),

εxx = εa + s b1, εyy = εa,
εzz = εc + c b3, γ = c b1 + s b3. (3)

The stresses needed are

σxx = C11εxx + C12εyy + C13εzz = Σ1 + C11 s b1 + C13 c b3,
σzz = C13(εxx + εyy) + C33εzz = Σ3 + C13 s b1 + C33 c b3,
σxz = C44γ = C44(c b1 + s b3),

where the stresses before relaxation are

Σ1 = (C11 + C12)εa + C13εc,
Σ3 = 2C13εa + C33εc.

A free surface requires σn = 0:

sσxx + cσxz = 0, sσxz + cσzz = 0.

Substitution gives two linear equations,

Γ11 b1 + Γ13 b3 = −sΣ1,
Γ13 b1 + Γ33 b3 = −cΣ3,

with

Γ11 = C11s² + C44c²,
Γ13 = (C13 + C44)sc,
Γ33 = C44s² + C33c².

Let D = Γ11Γ33 − Γ13². Cramer's rule yields

b1 = (−sΣ1Γ33 + cΣ3Γ13)/D,
b3 = (−cΣ3Γ11 + sΣ1Γ13)/D. (4)

In D, the terms C44²s²c² from the two products cancel, leaving

D = C44(C11s⁴ + C33c⁴) + s²c²(C11C33 − C13² − 2C13C44).

D is positive for a mechanically stable crystal, since Γ gives the positive elastic energy of any nonzero b.

**6. The shear and the polarization**

Form γ = c b1 + s b3 from (4):

Dγ = −scΣ1Γ33 + c²Σ3Γ13 − scΣ3Γ11 + s²Σ1Γ13.

Because Γ13 contains sc, this factor can be taken out of every term:

Dγ = −sc{Σ1[Γ33 − s²(C13 + C44)] + Σ3[Γ11 − c²(C13 + C44)]}.

In the first bracket C44s² cancels, and in the second C44c² cancels. Thus

γ = −sc N/D, (5)
N = Σ1(C33c² − C13s²) + Σ3(C11s² − C13c²).

The normal polarization is (1), with the strains from (3), (4) and (5). Its e15 part is

P15 = s e15 γ = −e15 s²c N/D. (6)

One factor s projects Px on the normal. The remaining factor sc comes from the shear. Both e15 < 0 and γ < 0 hold in the example, so P15 is positive.

Turning the crystal over replaces θ by 180° − θ, which reverses c and keeps s. Then b1 is unchanged while b3 and γ reverse, so both parts of P_n reverse: the opposite polar face has the opposite normal polarization.

As a test of the algebra, the full tensors were rotated and the free-surface equations solved numerically at tilts of 0, 7, 23, 45, 58, 75, 88 and 90°, using the constants of section 8. The resulting P_n agreed with the formula to within 10⁻¹² C/m².

**7. Limiting cases**

For the c-plane, s = 0 and γ = 0. Equation (4) gives b3 = −Σ3/C33, hence

εzz = εc − (2C13εa + C33εc)/C33 = −2C13εa/C33,
P_n = 2εa(e31 − e33C13/C33).

The misfit εc drops out because the layer is free to choose its height.

For a small tilt, with θ in radians, N tends to

C33Σ1 − C13Σ3 = C33Mεa,
M = C11 + C12 − 2C13²/C33.

The two terms in εc have cancelled. Since D tends to C33C44,

γ → −θMεa/C44, P15 → −e15θ²Mεa/C44.

The physical origin is visible in the first traction equation. A c-plane layer carries the in-plane stress σxx = Mεa. On a slightly tilted surface this stress would exert a force θMεa per area along x, and a shear stress σxz = −θMεa must balance it.

Near θ = 90°, s → 1 and c → 0, so

P15 → −e15 c(C11Σ3 − C13Σ1)/(C11C44).

It vanishes linearly with c. At 90° the rest of P_n vanishes too, because it carries the factor c. Polarization along the c axis may remain, but it lies in the surface and puts no charge on this face.

**8. A semipolar AlGaN barrier**

Take an 8 nm Al0.25Ga0.75N layer on (11-22) GaN. The inputs are rough typical values, with linear interpolation of the lattice parameters:

C11, C12, C13, C33, C44 = 390, 143, 106, 392, 108 GPa,
e15, e31, e33 = −0.35, −0.50, 0.90 C/m²,
εa = 0.607 %, εc = 0.989 %.

The reciprocal vector of (11-22) has in-plane length 2/a_s and axial length 2/c_s. Thus tan θ = c_s/a_s = 5.185/3.189, which gives θ = 58.41°, s = 0.8518 and c = 0.5239.

With Σ1 = 4.285 GPa and Σ3 = 5.162 GPa,

N = 4.285 × 30.7 + 5.162 × 253.9 ≈ 1442 GPa²,
γ = −0.8518 × 0.5239 × 1442/49008 = −0.01313.

The e15 part follows at once:

P15 = 0.8518 × (−0.35) × (−0.01313)
= 0.00391 C/m² = 0.391 μC/cm².

The crystal normal strains are εxx = −0.123 %, εyy = 0.607 % and εzz = 0.457 %. The remaining part is

0.5239[−0.50 × 0.00484 + 0.90 × 0.00457]
= 0.00089 C/m² = 0.089 μC/cm².

The two terms in the bracket partly cancel, which raises the share of e15. Even without this cancellation, each of them alone would give less than P15. The sum is

P_n = 0.480 μC/cm² = 0.00480 C/m²,

equivalent to 3.0 × 10¹² elementary charges per cm². The bound charge at the lower interface from this part is −P_n, because the unstrained GaN below has no piezoelectric polarization.

The layer frame shows the same physics differently. Here ε₁ = 0.884 %, ε₃ = −0.550 % and γ' = 0.074 %. Of P15, about 0.38 μC/cm² comes from ε₃ − ε₁ and 0.01 μC/cm² from γ'. The crystal shear is large although the layer shear is small.

Keeping the material fixed and changing the plane gives these values in μC/cm²:

(0001), 0°: P15 = 0, P_n = −0.903
(10-13), 32.0°: P15 = 0.213, P_n = −0.207
(11-22), 58.4°: P15 = 0.391, P_n = 0.480
(20-21), 75.1°: P15 = 0.291, P_n = 0.454

P_n changes sign at 38.6°; without e15 the change would appear at 52.4°. P15 is largest at 59.9°. The factor s²c alone would peak where tan²θ = 2, at 54.7°; the variation of N/D moves the maximum to the larger angle.

**Comparison with real barriers.** An aluminium fraction near 0.25 is usual in GaN transistors, but 8 nm is thinner than the roughly 20 nm common on the c-plane. The largest omission for the interface charge is spontaneous polarization. A rough step of −1.3 μC/cm² along c, layer minus GaN, contributes −0.68 μC/cm² along n and turns the total step from +0.48 to −0.20 μC/cm². This is a difference of two uncertain numbers, so its sign is not secure. The constant e15 is itself uncertain: raising it by 0.1 C/m², to −0.25 C/m², lowers P_n by 0.11 μC/cm², or 23 %.

**Smaller corrections.** Spontaneous polarization of the layer, roughly −4.2 μC/cm² along c, sends through the face a charge proportional to the face's projection on the basal plane. Matching the substrate stretches this projected area by the fraction 2εa at any tilt, which dilutes the charge per area. This adds 0.027 μC/cm², about 6 % of P_n. Counting the piezoelectric field alone, with no free charge and zero normal displacement field, its back-action on strain lowers P_n by 0.6 %. Heating by 150 K, with an assumed expansion difference (GaN minus layer) of 0.4 × 10⁻⁶ per K along both axes, adds 0.003 μC/cm². About nine tenths of this comes from the c-axis difference, and reversing the sign of that difference gives −0.002 μC/cm², so only the smallness of the effect is secure; temperature changes of the material constants and of the spontaneous polarization are left out.

Matching the actual lattices at finite strain, with the fixed constants applied to the Green strain ½(FᵀF − 1) of the deformation gradient F and the charge counted per area of the free layer, raises P_n by 0.2 % of the linear value. This figure depends on conventions that a linear theory leaves open: applying the same constants to the logarithmic strain gives −0.8 %, and counting the charge per substrate area lowers either figure by a further 1.5 %. The linear result is therefore uncertain at the level of 1 to 2 %, before any nonlinear piezoelectricity. With the misfits reduced tenfold the relative error of the Green-strain result falls tenfold, to 0.02 %. A further tenfold reduction gives 0.002 %, as linear scaling predicts.

For relative permittivity 10 and no screening, the piezoelectric field has size P_n/(10ε₀) = 0.54 MV/cm, or 0.43 V across 8 nm. That is well below a rough breakdown field of 5 MV/cm, but it excludes the spontaneous part and any applied voltage.

**9. When the layer slips**

The shear that produces P15 also loads the basal plane with the stress

|σxz| = C44|γ| = 1.42 GPa.

On a c-plane layer this stress is zero. On (11-22) it can drive dislocations along the basal plane, ending the coherence assumed above.

For a rough size, let B = a_f = 0.317 nm be the Burgers vector, which lies along x for this plane. A layer of thickness h contains a glide strip of width h/s. A dislocation segment crossing this strip leaves an edge dislocation behind at the interface as it moves. Equate the driving force on the segment to an isotropic estimate of the energy per length of the dislocation left behind, with Poisson ratio ν:

C44|γ|B h/s = C44B²[ln(h/B) + 1]/[4π(1 − ν)].

C44 cancels, leaving

h = sB[ln(h/B) + 1]/[4π(1 − ν)|γ|].

For ν = 0.25 the solution is h = 9.6 nm. This number is rough. The term +1 stands for the poorly known core energy; dropping it gives 6.6 nm, while keeping it and using the anisotropic energy factor of 165 GPa in place of C44/(1 − ν) = 144 GPa gives 11.5 nm. The 8 nm barrier is therefore near the limit, on a side the estimate cannot fix; a 20 nm barrier of the same composition would lie above it. The estimate omits lattice friction and the difficulty of creating dislocations, both of which can let a thicker layer stay coherent. Once slip does relax the layer, the misfits in (3) no longer describe its strain, and P_n must be recalculated from the strain that remains.

Numbers as computed

Two entries below are less accurate than the values in section 8. The area-change correction of 0.0328 μC/cm² uses the growth ε₁ + ε₂ of the face itself; the spontaneous charge follows the basal projection of the face, which grows by 2εa, and the first-order correction is 0.027 μC/cm². The last finite-strain error, 0.00322 %, is limited by the tolerance of the numerical minimizer; solving the free-surface equations accurately gives 0.0021 %, in line with linear scaling.

```
GaN a, c: 3.189, 5.185 A; AlN: 3.112, 4.982 A
layer Al fraction 0.25; a, c: 3.1698, 5.1342 A
C11 C12 C13 C33 C44 (GPa): 390 143 106 392 108
e15, e31, e33: -0.35, -0.50, 0.90 C/m^2
misfits ea, ec: 0.6073, 0.9885 %
(11-22) tilt 58.41 deg; sin 0.8518, cos 0.5239
S1, S3: 4.285, 5.162 GPa
determinant D: 49008 GPa^2
b1, b3: -0.8578, -1.0139 %
crystal exx, eyy, ezz (%): -0.1233 0.6073 0.4573
crystal shear g = 2 exz: -1.3130 %
layer ex'x', ey'y', ez'z' (%): 0.8838 0.6073 -0.5499
layer shear 2 ex'z': 0.0741 %
e31', e32', e33', e35' (C/m^2): 0.5363 -0.2619 -0.3267 -0.1928
their terms in P_n (uC/cm^2): 0.4740 -0.1591 0.1797 -0.0143
e15 part of P_n: 0.3914 uC/cm^2
  from layer normal strains: 0.3815 uC/cm^2
  from layer shear: 0.0100 uC/cm^2
e31 and e33 part of P_n: 0.0888 uC/cm^2
total P_n: 0.4803 uC/cm^2 = 0.004803 C/m^2
e15 share of total: 81.5 %
|P_n|/e: 3.00 x 1e12 cm^-2
lower-interface piezo charge: -0.4803 uC/cm^2
plane, tilt (deg), e15 part, total P_n (uC/cm^2):
  (0001) 0.00 0.0000 -0.9029
  (10-13) 32.04 0.2125 -0.2065
  (11-22) 58.41 0.3914 0.4803
  (10-11) 61.96 0.3906 0.5189
  (20-21) 75.09 0.2909 0.4545
P_n changes sign at 38.56 deg
  same with e15 omitted: 52.40 deg
e15 part peaks at 59.87 deg: 0.3922 uC/cm^2
biaxial modulus M: 475.7 GPa
finite-strain relative errors at misfit x1, x0.1, x0.01 (%): 0.205, 0.0205, 0.00322
rough spontaneous P: layer -4.2, step -1.3 uC/cm^2
normal spontaneous step: -0.6811 uC/cm^2
piezo plus spontaneous step: -0.2008 uC/cm^2
area-change correction: 0.0328 uC/cm^2
P_n with field back-action: 0.4774 uC/cm^2 (-0.60 %)
heating by 150 K, expansion difference 0.4e-6/K: 0.00302 uC/cm^2
change of P_n per +0.1 C/m^2 in e15: -0.1118 uC/cm^2
relative permittivity 10; piezo field size 0.542 MV/cm
rough breakdown field: 5 MV/cm
voltage across 8 nm: 0.434 V
basal-plane shear stress: -1.418 GPa
basal-slip critical thickness (Poisson ratio 0.25): 9.6 nm
```
